# Casimir–du Pré relation and ordering of susceptibilities

## Statement

A system of independent magnetic moments in a field $B$ has three static differential susceptibilities: isothermal $\chi_T$, adiabatic $\chi_S$ and isolated $\chi_{\rm iso}$. They differ in what stays fixed while the field changes: the temperature, the entropy of a spin system in internal equilibrium, or the population of every level.

**(A) Thermodynamic difference.**
$$\chi_T-\chi_S=\frac{\mu_0T}{C_B}\left(\frac{\partial M}{\partial T}\right)_B^2,\qquad \frac{\chi_S}{\chi_T}=\frac{C_M}{C_B}.$$

**(B) Curie salt.** If $M=KB/(\mu_0T)$ and the zero-field heat capacity is $A/T^2$, then
$$\frac{\chi_S}{\chi_T}=\frac{b^2}{b^2+B^2},\qquad b^2=\frac{\mu_0A}{K}.$$

**(C) Casimir–du Pré relation.** If the spins stay in internal equilibrium and exchange heat with a lattice of fixed temperature through a conductance $\alpha$, then
$$\chi(\omega)=\chi_S+\frac{\chi_T-\chi_S}{1+i\omega\tau},\qquad \tau=\frac{C_B}{\alpha}.$$

**(D) Ordering.** $\chi_{\rm iso}\le\chi_S\le\chi_T$.

**(E) Failure of spin–spin equilibrium.** If the spins approach internal equilibrium in a time $\tau_2$ and lattice equilibrium in a time $\tau_1$, then
$$\chi(\omega)=\chi_{\rm iso}+\frac{\chi_S-\chi_{\rm iso}}{1+i\omega\tau'}+\frac{\chi_T-\chi_S}{1+i\omega\tau_1},\qquad \frac1{\tau'}=\frac1{\tau_1}+\frac1{\tau_2}.$$

## Conventions and premises

1. $M$ is the magnetic moment per volume along the field. The field at each spin is taken to be the applied field $B=\mu_0H$, and $\chi=\mu_0\,dM/dB$ in SI units.
2. Heat capacities, entropy $S$ and free energy $F$ refer to the spins alone, per volume. $F$ includes the energy of the moments in the field, so that $dF=-S\,dT-M\,dB$. The heat capacities are $C_B=T(\partial S/\partial T)_B$ and $C_M=T(\partial S/\partial T)_M$.
3. $C_B>0$, and $(\partial M/\partial B)_T>0$ wherever a ratio to $\chi_T$ is formed.
4. Oscillating quantities vary as $e^{i\omega t}$ and are small, so that terms of first order suffice. Then $\chi=\chi'-i\chi''$.
5. For (D) and (E), there are $N$ identical independent spins per volume. Each has levels $E_n(B)$, followed as smooth functions of the field, and populations $p_n$. The field varies slowly compared with the transition frequencies between levels that it couples, so the adiabatic theorem keeps a spin in its level unless relaxation moves it.

Subscripts abbreviate derivatives below: $M_T=(\partial M/\partial T)_B$ and $M_B=(\partial M/\partial B)_T$.

## Proof of (A)

The mixed second derivatives of $F$ are equal, which gives the Maxwell relation $(\partial S/\partial B)_T=M_T$. Hence
$$T\,dS=C_B\,dT+T M_T\,dB. \tag{1}$$

At constant entropy, (1) gives $(\partial T/\partial B)_S=-TM_T/C_B$. The chain rule then yields
$$\left(\frac{\partial M}{\partial B}\right)_S=M_B+M_T\left(\frac{\partial T}{\partial B}\right)_S=M_B-\frac{TM_T^2}{C_B}.$$
Multiplication by $\mu_0$ gives the first formula of (A).

At constant magnetisation, $0=M_T\,dT+M_B\,dB$, so $(\partial B/\partial T)_M=-M_T/M_B$. Dividing (1) by $dT$ along this path gives
$$C_M=C_B-\frac{TM_T^2}{M_B}.$$
Therefore
$$\frac{C_M}{C_B}=1-\frac{TM_T^2}{C_BM_B}=\frac{\chi_S}{\chi_T}.$$

## Proof of (B)

For $M=KB/(\mu_0T)$ the derivatives are $M_B=K/(\mu_0T)$ and $M_T=-KB/(\mu_0T^2)$. The previous proof then gives
$$C_B-C_M=\frac{TM_T^2}{M_B}=\frac{KB^2}{\mu_0T^2}.$$

$C_M$ follows from its value at zero field. With $T$ and $M$ as variables, the free energy $F+MB$ has the differential $-S\,dT+B\,dM$, so $(\partial S/\partial M)_T=-(\partial B/\partial T)_M$. Differentiation with respect to $T$ gives
$$\left(\frac{\partial C_M}{\partial M}\right)_T=-T\left(\frac{\partial^2B}{\partial T^2}\right)_M=0,$$
because $B=\mu_0TM/K$ is linear in $T$ at fixed $M$. Thus $C_M$ depends on $T$ alone. At $B=0$ the difference $C_B-C_M$ vanishes, so $C_M=A/T^2=Kb^2/(\mu_0T^2)$. It follows that
$$C_B=\frac{K(b^2+B^2)}{\mu_0T^2},$$
and $C_M/C_B$ is the ratio stated in (B).

The adiabats follow too: $(\partial T/\partial B)_S=-TM_T/C_B=TB/(b^2+B^2)$, which integrates to $T\propto\sqrt{b^2+B^2}$.

## Proof of (C)

Let the lattice stay at $T$ and the spins be at $T+\delta T$. The heat flowing into the spins per volume and time is $-\alpha\,\delta T$. With (1), the heat balance at frequency $\omega$ is
$$i\omega\left(C_B\,\delta T+TM_T\,\delta B\right)=-\alpha\,\delta T.$$
Solving for the temperature gives
$$\delta T=-\frac{i\omega TM_T}{\alpha+i\omega C_B}\,\delta B=-\frac{TM_T}{C_B}\,\frac{i\omega\tau}{1+i\omega\tau}\,\delta B,\qquad\tau=\frac{C_B}{\alpha}.$$
Insertion into $\delta M=M_B\,\delta B+M_T\,\delta T$ and use of (A) give
$$\chi(\omega)=\chi_T-(\chi_T-\chi_S)\frac{i\omega\tau}{1+i\omega\tau}.$$
Since $i\omega\tau/(1+i\omega\tau)=1-1/(1+i\omega\tau)$, this is (C). Its limits are $\chi_T$ for $\omega\tau\to0$ and $\chi_S$ for $\omega\tau\to\infty$.

## Proof of (D)

The moment of a spin in level $n$ is $m_n=-dE_n/dB$, by the Hellmann–Feynman theorem. The magnetisation is $M=N\sum_np_nm_n$. If the populations are fixed, only the moments respond:
$$\chi_{\rm iso}=\mu_0N\sum_np_n\frac{dm_n}{dB}=-\mu_0N\sum_np_n\frac{d^2E_n}{dB^2}. \tag{2}$$

In equilibrium $p_n\propto e^{-\beta E_n}$ with $\beta=1/(k_BT)$. Let $\langle\cdot\rangle$ be the average over $p_n$, and write $\tilde E_n=E_n-\langle E\rangle$ and $\tilde m_n=m_n-\langle m\rangle$. Differentiation of the normalised populations gives
$$\left(\frac{\partial p_n}{\partial B}\right)_T=\beta p_n\tilde m_n,\qquad \left(\frac{\partial p_n}{\partial T}\right)_B=\frac{p_n\tilde E_n}{k_BT^2}. \tag{3}$$

Define $V_m=\langle\tilde m^2\rangle$, $V_E=\langle\tilde E^2\rangle$ and $V_{mE}=\langle\tilde m\tilde E\rangle$. From (3),
$$\chi_T=\chi_{\rm iso}+\mu_0N\beta V_m,\qquad M_T=\frac{NV_{mE}}{k_BT^2},\qquad C_B=\frac{NV_E}{k_BT^2}.$$
The last formula holds because, at fixed field, the heat supplied equals the increase of $N\langle E\rangle$. Insertion into (A) gives
$$\chi_T-\chi_S=\mu_0N\beta\frac{V_{mE}^2}{V_E}\ge0,$$
$$\chi_S-\chi_{\rm iso}=\mu_0N\beta\left(V_m-\frac{V_{mE}^2}{V_E}\right)\ge0. \tag{4}$$
The second inequality is the Cauchy–Schwarz inequality. It becomes an equality if and only if $\tilde m_n$ is proportional to $\tilde E_n$ over all levels. In that case a field change at fixed populations leaves them in Boltzmann form to first order.

## Proof of (E)

Two relaxation processes act on the populations:
$$\frac{dp_n}{dt}=-\frac{p_n-q_n}{\tau_2}-\frac{p_n-p_n^{\rm eq}}{\tau_1}. \tag{5}$$
Here $p_n^{\rm eq}$ is the Boltzmann distribution at the instantaneous field and the lattice temperature. The distribution $q_n$ is the Boltzmann distribution at the instantaneous field whose temperature $T+\delta T$ gives it the same energy as $p_n$. The first process thus conserves the spin energy.

Split the moment into a part that follows the energy and a remainder:
$$\tilde m_n=\kappa\tilde E_n+r_n,\qquad\kappa=\frac{V_{mE}}{V_E},\qquad\langle r\tilde E\rangle=0.$$
By (3), the first-order changes of the two target distributions are
$$\delta p_n^{\rm eq}=\beta p_n(\kappa\tilde E_n+r_n)\,\delta B,\qquad \delta q_n=\delta p_n^{\rm eq}+\frac{p_n\tilde E_n}{k_BT^2}\,\delta T.$$

Try $\delta p_n=p_n(u\tilde E_n+vr_n)$. Equality of energy, $\sum_nE_n\,\delta q_n=\sum_nE_n\,\delta p_n$, requires
$$u=\beta\kappa\,\delta B+\frac{\delta T}{k_BT^2}. \tag{6}$$
Therefore $\delta q_n=p_n(u\tilde E_n+\beta r_n\,\delta B)$. Inserting these forms into (5) and comparing the coefficients of $\tilde E_n$ and $r_n$ gives
$$i\omega u=-\frac{u-\beta\kappa\,\delta B}{\tau_1},\qquad i\omega v=-\left(\frac1{\tau_1}+\frac1{\tau_2}\right)(v-\beta\,\delta B).$$
The solutions are
$$u=\frac{\beta\kappa\,\delta B}{1+i\omega\tau_1},\qquad v=\frac{\beta\,\delta B}{1+i\omega\tau'}.$$

The magnetisation changes through the moments, as in (2), and through the populations:
$$\mu_0\frac{\delta M}{\delta B}=\chi_{\rm iso}+\frac{\mu_0N}{\delta B}\left(u\,\kappa V_E+v\,\langle r^2\rangle\right).$$
Since $\kappa^2V_E=V_{mE}^2/V_E$ and $\langle r^2\rangle=V_m-V_{mE}^2/V_E$, the two terms carry the weights $\chi_T-\chi_S$ and $\chi_S-\chi_{\rm iso}$ of (4). This proves (E).

The heat entering from the lattice is $N\sum_nE_n(\delta p_n^{\rm eq}-\delta p_n)/\tau_1$, which by (6) equals $-C_B\,\delta T/\tau_1$. Hence $\alpha=C_B/\tau_1$, the time constant of (C). Two limits follow from (E):

- For $\omega\tau'\to0$ the middle term becomes $\chi_S-\chi_{\rm iso}$, and (E) reduces to (C).
- For $\omega\tau'\to\infty$, which implies $\omega\tau_1\to\infty$ because $\tau'\le\tau_1$, the response tends to $\chi_{\rm iso}$.

## Illustration: dilute ruby

**Model.** Ruby is aluminium oxide containing chromium ions. The model assumes independent chromium spins of $3/2$ with an axial anisotropy, and a field along $x$, perpendicular to the axis $z$:
$$\mathcal H=-D\left(S_z^2-\tfrac54\right)+g\mu_BBS_x.$$
The assumed parameters are $D$ = 0.025 meV, $g$ = 2 and a spin density $N$ = 10¹⁹ cm⁻³. The conditions are $T$ = 4 K and $B$ = 0.1 T.

**Levels.** Use the scaled field $x=g\mu_BB/D$ and the eigenstates of $S_x$. The operator $S_z^2$ couples states whose $S_x$ values differ by 2, so the matrix splits into two blocks. For the values $(3/2,-1/2)$ and $(-3/2,1/2)$ the blocks of $\mathcal H/D$ are
$$\begin{pmatrix}\frac{3x+1}{2}&-\frac{\sqrt3}{2}\\-\frac{\sqrt3}{2}&-\frac{x+1}{2}\end{pmatrix},\qquad \begin{pmatrix}\frac{1-3x}{2}&-\frac{\sqrt3}{2}\\-\frac{\sqrt3}{2}&\frac{x-1}{2}\end{pmatrix}.$$
Their eigenvalues $\varepsilon=E/D$ are
$$\varepsilon_{1,2}=\frac x2\pm R_+,\qquad\varepsilon_{3,4}=-\frac x2\pm R_-,\qquad R_\pm=\sqrt{x^2\pm x+1}.$$
The slopes $s_n=d\varepsilon_n/dx$ and curvatures are
$$s_{1,2}=\frac12\pm\frac{x+\frac12}{R_+},\qquad s_{3,4}=-\frac12\pm\frac{x-\frac12}{R_-},$$
$$\varepsilon''_{1,2}=\pm\frac{3}{4R_+^3},\qquad\varepsilon''_{3,4}=\pm\frac{3}{4R_-^3}.$$

With $x$ = 0.463 and $k_BT/D$ = 13.8, the levels are:

| $n$ | $\varepsilon_n$ | $s_n$ | $p_n$ |
|---|---|---|---|
| 1 | 1.53 | 1.24 | 0.223 |
| 2 | −1.06 | −0.244 | 0.269 |
| 3 | 0.635 | −0.543 | 0.238 |
| 4 | −1.10 | −0.457 | 0.270 |

**Static values.** With $m_n=-g\mu_Bs_n$, $\theta=k_BT/D$ and $\chi_0=\mu_0N(g\mu_B)^2/D$, formulas (2) and (4) become
$$\chi_{\rm iso}=-\chi_0\sum_np_n\varepsilon''_n,\qquad \chi_T=\chi_{\rm iso}+\frac{\chi_0}{\theta}V_s,\qquad \chi_S=\chi_T-\frac{\chi_0}{\theta}\frac{V_{s\varepsilon}^2}{V_\varepsilon},$$
where $V_s$, $V_\varepsilon$ and $V_{s\varepsilon}$ are the variances and the covariance of $s_n$ and $\varepsilon_n$. The model gives $\chi_T$ = 9.48 × 10⁻⁵, $\chi_S$ = 7.62 × 10⁻⁵ and $\chi_{\rm iso}$ = 5.68 × 10⁻⁵, in the order required by (D). The isolated value lies more than a fifth below the adiabatic one.

**Curie-salt estimate.** To first order in $\beta$, $p_n=(1-\beta E_n)/4$, because $\mathcal H$ has zero trace. The traces $\frac14{\rm Tr}\,S_x^2=\frac54$, $\frac14{\rm Tr}(S_z^2-\frac54)^2=1$ and ${\rm Tr}\,S_x(S_z^2-\frac54)=0$ then give, to leading order in $1/T$,
$$M=\frac{5N(g\mu_B)^2B}{4k_BT},\qquad C_{B=0}=\frac{ND^2}{k_BT^2},\qquad b=\frac{2D}{\sqrt5\,g\mu_B}.$$
Here $b$ = 0.193 T, and (B) predicts $\chi_S/\chi_T$ = 0.789. The level sum gives 0.803, which agrees within one part in twenty.

**Response at one frequency.** Let the field oscillate at 10 kHz, and assume $\tau_1$ = 20 ms. The heat capacity $C_B$ = 0.899 J m⁻³ K⁻¹ then corresponds to $\alpha$ = 44.9 W m⁻³ K⁻¹. The dilute model has slow spin–spin relaxation, with an assumed $\tau_2$ of 1 ms. A comparison model differs in one parameter, an assumed $\tau_2$ of 0.001 ms. Formula (E) gives:

| Model | $\omega\tau'$ | $\chi'/\chi_T$ | $\chi''/\chi_T$ |
|---|---|---|---|
| slow spin–spin relaxation | 59.8 | 0.599 | 0.00357 |
| fast spin–spin relaxation | 0.0628 | 0.803 | 0.0129 |

The static ratios for comparison are $\chi_{\rm iso}/\chi_T$ = 0.599 and $\chi_S/\chi_T$ = 0.803. With fast spin–spin relaxation the real part is the adiabatic value within one percent. With slow relaxation, spin–spin equilibrium fails within a period of the field, and the real part is the isolated value within one percent.